# Surface Potential of a MOS Capacitor near Flat Band, part 1

(Sections cited here and not found follow in the second part.)

## First half: from the charge density to the surface potential

A metal-oxide-semiconductor (MOS) capacitor consists of a gate, an oxide of thickness $t_{ox}$ and permittivity $\varepsilon_{ox}$, and a semiconductor body of permittivity $\varepsilon_s$. The body is p-type, with a uniform acceptor density $N_A$. The coordinate $x$ starts at the oxide-semiconductor interface and increases into the body, and all quantities depend on $x$ alone.

The electrostatic potential $\psi(x)$ is measured from the neutral interior of the body, where it is zero. Its value at the interface is the surface potential, $\psi_s=\psi(0)$. The gate voltage $V_G$ is measured from the body contact. At one particular gate voltage, the flat-band voltage $V_{FB}$, the potential is zero throughout the body. The difference $V_G-V_{FB}$ will be called the gate drive. The problem is to find how $\psi_s$ responds to a small gate drive.

The body is in thermal equilibrium at temperature $T$. Its acceptors are all ionized, and their charge is treated as a smooth density. The carriers obey Boltzmann statistics, the gate is an ideal conductor, and the interface has no traps that exchange charge with the body. The second half estimates the cost of several of these idealizations.

### (a) The charge density

**Question.** The hole and electron densities deep in the body are $p_0$ and $n_0$. Write the charge density $\rho$ as a function of the local potential $\psi$.

**Solution.** Let $q>0$ be the elementary charge and $k$ Boltzmann's constant, and define the thermal voltage

$$V_t=\frac{kT}{q}.$$

A hole has charge $+q$. Moving it from the interior, where the potential is zero, to a place where the potential is $\psi$ raises its energy by $q\psi$. In equilibrium its density is multiplied by the Boltzmann factor $e^{-q\psi/kT}$. An electron has charge $-q$, so its energy changes by $-q\psi$ and its density acquires the inverse factor:

$$p=p_0e^{-\psi/V_t},\qquad n=n_0e^{+\psi/V_t}.$$

An ionized acceptor carries charge $-q$ and does not move. Adding the three contributions gives

$$\rho=q\left(p-n-N_A\right)=q\left(p_0e^{-\psi/V_t}-n_0e^{\psi/V_t}-N_A\right).$$

The interior is neutral, so $\rho=0$ at $\psi=0$. This requires

$$p_0-n_0=N_A.$$

Replacing $N_A$ by $p_0-n_0$ and grouping the hole terms and the electron terms gives

$$\rho=q\left[p_0\left(e^{-\psi/V_t}-1\right)-n_0\left(e^{\psi/V_t}-1\right)\right].$$

If $\psi>0$, the first parenthesis is negative and the second is positive, so both contributions to $\rho$ are negative. If $\psi<0$, both are positive. The charge therefore has the sign opposite to the potential. This is screening: the body builds up charge that opposes the disturbance.

### (b) Linearization

**Question.** Insert this density into Poisson's equation and keep the first order in $\psi$. Which length appears?

**Solution.** In one dimension Poisson's equation is

$$\frac{d^2\psi}{dx^2}=-\frac{\rho}{\varepsilon_s}.$$

With the density of part (a) it becomes the Poisson-Boltzmann equation. Define the dimensionless potential $u=\psi/V_t$. For $|u|\ll1$,

$$e^{-u}-1=-u+\frac{u^2}{2}+O(u^3),\qquad e^{u}-1=u+\frac{u^2}{2}+O(u^3).$$

The first-order terms in the charge density are

$$\rho\simeq q\left[p_0(-u)-n_0(u)\right]=-q(p_0+n_0)\frac{\psi}{V_t}.$$

The two densities add, although the carriers have opposite charges. A positive potential removes holes and attracts electrons, and both changes make the charge more negative.

The minus sign in $\rho$ cancels the one in Poisson's equation:

$$\frac{d^2\psi}{dx^2}=\frac{q(p_0+n_0)}{\varepsilon_sV_t}\,\psi.$$

The coefficient on the right has the dimension of an inverse length squared. Writing it as $1/L_D^2$ defines the Debye length,

$$L_D=\sqrt{\frac{\varepsilon_sV_t}{q(p_0+n_0)}},\qquad \frac{d^2\psi}{dx^2}=\frac{\psi}{L_D^2}.$$

In a doped p-type body with $n_0\ll p_0$, neutrality gives $p_0\simeq N_A$, and the sum $p_0+n_0$ may be replaced by $N_A$. A higher temperature lengthens $L_D$ at fixed carrier density, because thermal motion resists the rearrangement of charge. A higher density shortens it, because more carriers are available to screen.

The condition for this step is $|\psi|\ll V_t$. A small gate drive compared with the supply voltage of a circuit is not sufficient: the potential in the body must be small compared with the thermal voltage.

### (c) The potential and the surface field

**Question.** Solve the linear equation for a body much thicker than $L_D$. Find the electric field at the surface in terms of $\psi_s$.

**Solution.** The general solution is

$$\psi=A e^{-x/L_D}+B e^{x/L_D}.$$

The potential must vanish deep in the body. The second term grows with depth, so $B=0$. Setting $x=0$ gives $A=\psi_s$, hence

$$\psi(x)=\psi_se^{-x/L_D}.$$

The field component along $+x$ is $E=-d\psi/dx$. Differentiating the exponential produces a factor $-1/L_D$, which the minus sign in the definition of $E$ turns positive:

$$E_s=E(0)=\frac{\psi_s}{L_D}.$$

A positive surface potential goes with a field that points into the body.

The thickness condition can be made explicit. Suppose that the potential is held at zero at a finite depth $W$. The solution that vanishes there and equals $\psi_s$ at the surface is

$$\psi=\psi_s\frac{\sinh[(W-x)/L_D]}{\sinh(W/L_D)}.$$

Its surface field is

$$E_s=\frac{\psi_s}{L_D}\coth\frac{W}{L_D}.$$

For $W\gg L_D$ the hyperbolic cotangent differs from one by about $2e^{-2W/L_D}$, and the result for the thick body returns. A very thin body needs its own treatment, with the boundary condition that belongs to its back surface.

### (d) The link to the gate

**Question.** Use Gauss's law at the interface and add the voltage drops between the gate and the body. Find the slope $S=d\psi_s/dV_G$ near flat band.

**Solution.** Suppose that the interface holds a fixed charge $Q_f$ per area, which does not depend on the gate voltage. Let $E_{ox}$ be the field in the oxide along $+x$. Gauss's law for a thin box around the interface states that the electric displacement increases by the enclosed charge:

$$\varepsilon_sE_s-\varepsilon_{ox}E_{ox}=Q_f.$$

The oxide contains no other charge in this model, so its field is uniform and the potential falls by $E_{ox}t_{ox}$ from the gate to the interface. With the oxide capacitance per area

$$C_{ox}=\frac{\varepsilon_{ox}}{t_{ox}},$$

this drop is

$$E_{ox}t_{ox}=\frac{\varepsilon_{ox}E_{ox}}{C_{ox}}=\frac{\varepsilon_sE_s-Q_f}{C_{ox}}.$$

The gate and the body have different work functions, which adds a constant voltage $\phi_{ms}$ to the balance. The gate voltage is therefore

$$V_G=\phi_{ms}+\psi_s+\frac{\varepsilon_sE_s-Q_f}{C_{ox}}.$$

At flat band $\psi_s=0$ and $E_s=0$, so

$$V_{FB}=\phi_{ms}-\frac{Q_f}{C_{ox}}.$$

Subtracting the second equation from the first removes both constants:

$$V_G-V_{FB}=\psi_s+\frac{\varepsilon_sE_s}{C_{ox}}.$$

This balance does not rely on the linearization. The linear result of part (c) now enters through $E_s=\psi_s/L_D$. Define the semiconductor capacitance per area at flat band,

$$C_s=\frac{\varepsilon_s}{L_D}.$$

Then $\varepsilon_sE_s=C_s\psi_s$, and

$$V_G-V_{FB}=\psi_s\left(1+\frac{C_s}{C_{ox}}\right)=\psi_s\,\frac{C_{ox}+C_s}{C_{ox}}.$$

Solving for the surface potential gives

$$\boxed{\psi_s=S\,(V_G-V_{FB}),\qquad S=\frac{C_{ox}}{C_{ox}+\varepsilon_s/L_D}.}$$

The permittivity divided by the Debye length is that of the semiconductor. The permittivity of the oxide enters through $C_{ox}$.

### (e) Meaning and limits

**Question.** Interpret the slope as a voltage divider, examine its limits, and find the small-signal capacitance of the structure at flat band.

**Solution.** The same charge per area, $\varepsilon_sE_s$, appears in the oxide drop and in the response of the body. Two capacitors in series share a charge in this way, and the voltage across each is inversely proportional to its capacitance. The fraction across the body is $C_{ox}/(C_{ox}+C_s)$, which is $S$.

The form of $C_s$ also has a direct meaning. It is the capacitance of a parallel-plate capacitor whose plates are $L_D$ apart. In the linear regime the charge density is proportional to $e^{-x/L_D}$, and its mean depth is

$$\frac{\int_0^\infty x\,e^{-x/L_D}dx}{\int_0^\infty e^{-x/L_D}dx}=\frac{L_D^2}{L_D}=L_D.$$

The screening charge thus acts as if it lay at a depth of one Debye length.

If $C_{ox}\gg C_s$, then $S\to1$, and nearly all of the drive appears in the body. If $C_{ox}\ll C_s$, then $S\to C_{ox}/C_s$, and most of the drive is lost across the oxide. At fixed temperature and doping, a thinner oxide raises $S$. At fixed oxide thickness and temperature, heavier doping shortens $L_D$, raises $C_s$ and lowers $S$.

The change of gate charge per area from its flat-band value is $\Delta Q_G=\varepsilon_sE_s$. By the voltage balance this equals $C_{ox}$ times the part of the drive that falls across the oxide:

$$\Delta Q_G=C_{ox}(V_G-V_{FB}-\psi_s)=C_{ox}(1-S)(V_G-V_{FB}).$$

The flat-band capacitance per area is therefore

$$C_{FB}=\frac{d\Delta Q_G}{dV_G}=C_{ox}(1-S)=\frac{C_{ox}C_s}{C_{ox}+C_s}.$$

This is the series combination of the two capacitances. Within the model, a measurement of $C_{FB}/C_{ox}$ gives the slope as $S=1-C_{FB}/C_{ox}$.

### (f) A silicon example

**Question.** Take a silicon body with $N_A=1.0\times10^{17}\ \mathrm{cm^{-3}}$, an SiO$_2$ layer of 10 nm, and $T=300$ K. The relative permittivities are 11.7 and 3.9. Find $S$, and the surface potential for a gate drive of 10 mV.

**Solution.** The thermal voltage is 25.85 mV. With a rough intrinsic density of $10^{10}\ \mathrm{cm^{-3}}$, the bulk electron density is $n_0\simeq10^3\ \mathrm{cm^{-3}}$. It is negligible beside the hole density, so $p_0+n_0\simeq N_A$. The Debye length is

$$L_D=\sqrt{\frac{11.7\,\varepsilon_0\,(0.02585\ \mathrm V)}{q\,(1.0\times10^{17}\ \mathrm{cm^{-3}})}}=12.93\ \mathrm{nm},$$

where $\varepsilon_0$ is the vacuum permittivity. The two capacitances per area are

$$C_{ox}=\frac{3.9\,\varepsilon_0}{10\ \mathrm{nm}}=0.345\ \mathrm{\mu F/cm^2},\qquad C_s=\frac{11.7\,\varepsilon_0}{12.93\ \mathrm{nm}}=0.801\ \mathrm{\mu F/cm^2}.$$

The slope follows as

$$S=\frac{0.345}{0.345+0.801}=0.301.$$

For a drive of 10 mV the linear law gives $\psi_s=0.301\times10\ \mathrm{mV}=3.01$ mV. The remaining 6.99 mV falls across the oxide. The flat-band capacitance is $0.345\times(1-0.301)=0.241\ \mathrm{\mu F/cm^2}$.

The surface potential is about 12 % of the thermal voltage, so the linearization is reasonable here. How large an error it leaves is a question for the next order.

## Second half: accuracy and real devices

The symbols carry over. The surface potential is $\psi_s$, the thermal voltage is $V_t=kT/q$, and $u=\psi_s/V_t$ from here on denotes the dimensionless surface potential. The bulk densities are $p_0$ and $n_0$, and $E_s$ is the surface field into the body. The first half gave the charge density

$$\rho=q\left[p_0(e^{-\psi/V_t}-1)-n_0(e^{\psi/V_t}-1)\right]$$

and the voltage balance $V_G-V_{FB}=\psi_s+\varepsilon_sE_s/C_{ox}$. Near flat band, $\psi_s=S(V_G-V_{FB})$ with $S=C_{ox}/(C_{ox}+C_s)$, $C_s=\varepsilon_s/L_D$ and $L_D^2=\varepsilon_sV_t/[q(p_0+n_0)]$. The silicon example has $L_D=12.93$ nm, $C_{ox}=0.345\ \mathrm{\mu F/cm^2}$, $C_s=0.801\ \mathrm{\mu F/cm^2}$ and $S=0.301$.

### (g) The first correction to the straight line

**Question.** Find the surface field without linearizing, and use it to obtain the term in $\psi_s$ that is quadratic in the gate drive.

This part has shown that near flat band the surface potential follows the gate drive linearly, with slope $S=C_{ox}/(C_{ox}+\varepsilon_s/L_D)$, or 0.301 in the silicon example. It remains to answer question (g), to test the straight line against the full equation, and to estimate the effects that the ideal model leaves out.

Numbers in the example were calculated in double precision.
